# Nuclear charge radius and the 1s hyperfine splitting of one-electron ions: a numerical check

```python
# Breit-Rosenthal (charge-size) correction to the 1s hyperfine splitting, point dipole.
# Units hbar=c=m=1. a=Z*alpha, gam=sqrt(1-a^2), s=a/(1+gam), psi=(g chi, -i f sigma.n chi).
# Relativistic factor A = -int g f dr / a^3.  Point charge: A0=1/(gam(2gam-1)), finite only
# for gam>1/2 (Z<sqrt(3)/(2 alpha)).  Charge of radius R, V=-(a/R)(u0+u2 x^2) for x=r/R<1:
# A=A0(1-delta), delta = b (2aR)^(2gam-1) + L R^(2gam) ln R + ..., b=(1+(2gam-1)B)/Gamma(2gam),
# with eta the admixture of the irregular solution r^(-gam) and L=4 eta (2a)^(2gam-1)/(s Gamma(2gam)).
# At gam=1/2: A -> 2(-ln(2aR) - Euler - B).  Tested against a full Dirac eigen-solver.
import numpy as np, sympy as sp
from numpy.polynomial import legendre as lg
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as Gam, spherical_jn as jn

alpha = sc.alpha
lamC = sc.hbar/(sc.m_e*sc.c)
fm = 1e-15/lamC
mc2 = sc.m_e*sc.c**2/sc.e
SPHERE, SHELL = (1.5, -0.5), (1.0, 0.0)
gam_of = lambda a: np.sqrt(1 - a*a)

# ---- symbolic checks (s parametrises a and gam rationally)
s_, r_ = sp.symbols('s r', positive=True)
p_, q_ = sp.symbols('p q')
a_, g_ = 2*s_/(1 + s_**2), (1 - s_**2)/(1 + s_**2)
def resid(sign, G, F, E, m, decay=0):
    # G,F multiply r^(sign*gam) exp(-decay r); residuals of the radial equations
    d = sign*g_/r_ - decay
    return (sp.diff(G, r_) + d*G - G/r_ - (E + a_/r_ + m)*F,
            sp.diff(F, r_) + d*F + F/r_ + (E + a_/r_ - m)*G)
one = sp.Integer(1)
for args in [(1, one, -s_, g_, 1, a_), (1, one, -s_, 0, 0), (-1, one, -1/s_, 0, 0)]:
    assert all(sp.simplify(e) == 0 for e in resid(*args))
# irregular solution r^(-gam)(1+p r, -1/s+q r) at E=gam: r*residual is a polynomial in r
polys = [sp.cancel(sp.together(e*r_)) for e in resid(-1, 1 + p_*r_, -1/s_ + q_*r_, g_, 1)]
assert all(sp.simplify(e.subs(r_, 0)) == 0 for e in polys)
eqs = [sp.diff(e, r_).subs(r_, 0) for e in polys]
sol = sp.solve(eqs, [p_, q_], dict=True)[0]
cross = sp.diff((1 - a_*r_)*(-1/s_ + q_*r_) - s_*(1 - a_*r_)*(1 + p_*r_), r_).subs(r_, 0)
assert sp.cancel(sp.together(cross.subs(sol) + 4/(2*g_ - 1))) == 0

# ---- four-spinor: Dirac equation by finite differences, angular factor by quadrature
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
Z2 = np.zeros((2, 2)); I2 = np.eye(2)
alp = np.array([np.block([[Z2, m], [m, Z2]]) for m in sig])
beta = np.diag([1., 1., -1., -1.])
a = 50*alpha; g = gam_of(a)
def spinor(v):
    r = np.linalg.norm(v); rad = r**(g - 1)*np.exp(-a*r); f = -a/(1 + g)*rad
    return np.vstack([rad*I2, -1j*f*np.tensordot(v/r, sig, 1)])
v0 = np.array([0.3, -0.5, 0.7]); h = 1e-4
Hpsi = (beta - a/np.linalg.norm(v0)*np.eye(4)) @ spinor(v0)
for k in range(3):
    dv = h*np.eye(3)[k]
    Hpsi = Hpsi - 1j*alp[k] @ (spinor(v0 + dv) - spinor(v0 - dv))/(2*h)
assert np.abs(Hpsi - g*spinor(v0)).max() < 1e-6
ang = np.zeros((3, 2, 2), complex)
for ct, w in zip(*lg.leggauss(8)):
    for ph in 2*np.pi*np.arange(8)/8:
        st = np.sqrt(1 - ct*ct); n = np.array([st*np.cos(ph), st*np.sin(ph), ct])
        U = np.vstack([I2, -1j*np.tensordot(n, sig, 1)])
        for k in range(3):
            i, j = (k + 1) % 3, (k + 2) % 3
            ang[k] += w/16*U.conj().T @ (n[i]*alp[j] - n[j]*alp[i]) @ U
assert np.abs(ang + 4/3*sig).max() < 1e-12
angfac = ang[2, 0, 0].real

# ---- point charge: integral above a cutoff exp(tmin), by quadrature in t=ln r
def A_cut(a, tmin):
    g = gam_of(a); top = np.log(60/a); s = a/(1 + g)
    Q = lambda k, lo, hi: quad(lambda t: np.exp(k*t - 2*a*np.exp(t)), lo, hi,
                               epsabs=0, epsrel=1e-12, limit=400)[0]
    mid = max(tmin, -20.0)
    num = Q(2*g - 1, mid, top) + (Q(2*g - 1, tmin, mid) if tmin < mid else 0.0)
    return s*num/((1 + s*s)*Q(2*g + 1, -40, top))/a**3
A0 = lambda a: 1/(gam_of(a)*(2*gam_of(a) - 1))
ac = brentq(lambda x: gam_of(x) - 0.5, 0.5, 0.99, xtol=1e-15)
assert abs(ac - np.sqrt(3)/2) < 1e-13
for Z, tm in [(1, -40), (50, -45), (100, -100), (118, -3000)]:
    assert abs(A_cut(Z*alpha, tm)/A0(Z*alpha) - 1) < 1e-8
dec = np.log(10)
step_c = A_cut(ac, -9*dec) - A_cut(ac, -8*dec)
assert abs(step_c - 2*dec) < 1e-6
for Z in (118, 119, 125):
    c = [A_cut(Z*alpha, -k*dec) for k in (8, 9, 10)]
    ex = np.log((c[1] - c[0])/(c[2] - c[1]))/dec
    assert abs(ex - (2*gam_of(Z*alpha) - 1)) < 1e-6 and (ex > 0) == (Z == 118)

# ---- energy prefactor: SI route and Fermi contact limit
muN = sc.physical_constants['nuclear magneton'][0]
muB = sc.physical_constants['Bohr magneton'][0]
a0 = sc.physical_constants['Bohr radius'][0]
pref = lambda a, I=0.5: 4/3*alpha*a**3*sc.m_e/sc.m_p*(2*I + 1)/(2*I)*mc2   # eV per mu_N
si = sc.c*sc.mu_0/(4*np.pi)*2*angfac*muN*2*(-alpha**3*A_cut(alpha, -40))/lamC**2
fermi = 2*sc.mu_0/3*2*muB*muN*2/(np.pi*a0**3)/sc.e
assert abs(si/(pref(alpha)*A0(alpha)) - 1) < 1e-7
assert abs(fermi/pref(alpha) - 1) < 1e-7 and abs(si/fermi - 1 - 1.5*alpha**2) < 1e-6

# ---- derived coefficients from the massless inner power series
def coeffs(a, shape, N=30):
    u0, u2 = shape; g = gam_of(a); s = a/(1 + g)
    gk, fk = np.zeros(N), np.zeros(N); gk[0] = 1; fk[0] = -a*u0/3
    for k in range(1, N):
        gk[k] = a*(u0*fk[k-1] + (u2*fk[k-2] if k > 1 else 0))/(2*k)
        fk[k] = -a*(u0*gk[k] + u2*gk[k-1])/(2*k + 3)
    k = np.arange(N); J = (np.outer(gk, fk)/(2*k[:, None] + 2*k[None, :] + 2)).sum()
    rho = fk.sum()/gk.sum(); eta = -s*(s + rho)/(1 + s*rho); D = (1 + eta)/gk.sum()
    B = (D*D*J - 2*eta/a - eta**2/(s*(2*g + 1)))/s
    return dict(s=s, rho=rho, eta=eta, D=D, J=J, B=B, b=(1 + (2*g - 1)*B)/Gam(2*g),
                L=4*eta*(2*a)**(2*g - 1)/(s*Gam(2*g)))
cs = coeffs(0.7, SHELL)
assert abs(cs['rho'] + jn(1, 0.7)/jn(0, 0.7)) < 1e-13
assert abs(cs['J'] + quad(lambda x: jn(0, 0.7*x)*jn(1, 0.7*x), 0, 1)[0]) < 1e-12
mean_r = quad(lambda x: 3*x**3, 0, 1)[0]
b_low = (coeffs(1e-3, SPHERE)['b'], coeffs(1e-3, SHELL)['b'])
assert abs(b_low[0] - mean_r) < 1e-5 and abs(b_low[1] - 1) < 1e-5
d_lead = lambda a, R, sh: coeffs(a, sh)['b']*(2*a*R)**(2*gam_of(a) - 1)
A_log = lambda R, sh: 2*(-np.log(2*ac*R) - np.euler_gamma - coeffs(ac, sh)['B'])

# ---- full Dirac solver: piecewise Gauss collocation and shooting
NS = 16
xg, wg = lg.leggauss(NS)
Vm = lg.legvander(xg, NS)
W = np.column_stack([xg + 1] + [(Vm[:, k+1] - Vm[:, k-1])/(2*k + 1) for k in range(1, NS)])
S = W @ np.linalg.inv(Vm[:, :NS])
def dirac(a, R, shape, n=1, kappa=-1):
    E0 = 1/np.sqrt(1 + (a/(n - 1 + gam_of(a)))**2); lam = np.sqrt(1 - E0*E0)
    ed = [0.0, R]
    while ed[-1] < 45/lam:
        ed.append(ed[-1] + min(0.6*ed[-1], 1.5/lam))
    ed = np.array(ed); P = len(ed) - 1; hh = np.diff(ed)/2
    r = (ed[:-1] + hh)[:, None] + hh[:, None]*xg
    V = np.where(r < R, -a/R*(shape[0] + shape[1]*(r/R)**2), -a/r)
    m = int(np.argmin(abs(ed - 1/lam)))
    rhs = np.tile(np.tile(I2, (NS, 1)), (P, 1, 1))
    def shoot(E):
        A = np.empty((P, NS, 2, 2))
        A[..., 0, 0] = -(1 + kappa)/r; A[..., 0, 1] = E - V + 1
        A[..., 1, 0] = -(E - V - 1); A[..., 1, 1] = -(1 - kappa)/r
        M = np.eye(2*NS) - np.einsum('p,ij,pjab->piajb', hh, S, A).reshape(P, 2*NS, 2*NS)
        Y = np.linalg.solve(M, rhs).reshape(P, NS, 2, 2)
        T = I2 + np.einsum('p,j,pjac->pac', hh, wg, A @ Y)
        y = np.zeros((P + 1, 2)); y[0] = (1, 0) if kappa < 0 else (0, 1)
        for p in range(m):
            y[p+1] = T[p] @ y[p]
        yo = y[m].copy(); y[P] = (1, -np.sqrt((1 - E)/(1 + E)))
        Ti = np.linalg.inv(T[m:])
        for p in range(P - 1, m - 1, -1):
            y[p] = Ti[p-m] @ y[p+1]
        yi = y[m].copy(); y[m:] *= (yo @ yi)/(yi @ yi)
        return (yo[0]*yi[1] - yo[1]*yi[0])/np.sqrt((yo @ yo)*(yi @ yi)), Y, y
    E = brentq(lambda e: shoot(e)[0], E0 - 0.05*(1 - E0), E0 + 0.3*(1 - E0), xtol=1e-15, rtol=1e-15)
    _, Y, y = shoot(E)
    st = np.einsum('pjac,pc->pja', Y, y[:-1]); wt = hh[:, None]*wg
    norm = (wt*r*r*(st**2).sum(-1)).sum()
    return E - E0, -(wt*st[..., 0]*st[..., 1]).sum()/norm/a**3
d_full = lambda a, R, sh: 1 - dirac(a, R, sh)[1]/A0(a)

print("small-R tests: full solver / derived formula (R in hbar/mc)")
for Z, sh, nm in [(20, SPHERE, 'sphere'), (50, SPHERE, 'sphere'), (50, SHELL, 'shell'),
                  (100, SPHERE, 'sphere'), (100, SHELL, 'shell')]:
    q = d_full(Z*alpha, 1e-6, sh)/d_lead(Z*alpha, 1e-6, sh)
    assert abs(q - 1) < 1e-4
    print(f" delta ratio Z={Z} {nm} R=1e-6: {q:.6f}")
for Z, R in [(118, 1e-6), (125, 1e-8)]:
    a = Z*alpha; q = dirac(a, R, SPHERE)[1]/(A0(a)*(1 - d_lead(a, R, SPHERE)))
    assert abs(q - 1) < 1e-4
    print(f" A ratio Z={Z} sphere R={R:.0e}: {q:.6f}")
q = dirac(ac, 1e-6, SPHERE)[1]/A_log(1e-6, SPHERE)
assert abs(q - 1) < 1e-4
print(f" A ratio Z=Zc (log form) R=1e-6: {q:.6f}")
a = 80*alpha; g = gam_of(a); C2 = (1 + g)*(2*a)**(2*g + 1)/(2*Gam(2*g + 1))
q = dirac(a, 1e-4, SPHERE)[0]/(-2*g*coeffs(a, SPHERE)['eta']*C2*1e-4**(2*g)/a)
assert abs(q - 1) < 3e-3
print(f" level-shift ratio Z=80 R=1e-4: {q:.5f}")
a = 50*alpha; g = gam_of(a)
rem = [(d_full(a, R, SPHERE) - d_lead(a, R, SPHERE))/R**(2*g) for R in (2e-4, 8e-4)]
Lnum = (rem[1] - rem[0])/np.log(4); Lf = coeffs(a, SPHERE)['L']
assert abs(Lnum/Lf - 1) < 0.02
print(f" log coefficient L, Z=50: solver {Lnum:.5f}, formula {Lf:.5f}")
a = 100*alpha
for n, kap, nm in [(2, -1, '2s'), (2, 1, '2p1/2')]:
    c = [dirac(a, R, SPHERE, n, kap)[1] for R in (1e-6, 2e-6, 4e-6)]
    ex = np.log((c[1] - c[2])/(c[0] - c[1]))/np.log(2)
    assert abs(ex - (2*gam_of(a) - 1)) < 1e-3
    print(f" exponent {nm} Z=100: {ex:.5f}, 2gam-1 = {2*gam_of(a)-1:.5f}")
print(f"angular factor {angfac:.6f}; low-Z b: sphere {b_low[0]:.5f}, shell {b_low[1]:.5f}")
print(f"1/alpha = {1/alpha:.6f}; hbar/mc = {1/fm:.4f} fm; Zc = {ac/alpha:.4f}")
print(f"point charge at Zc: A gains {step_c:.5f} per decade of cutoff")
cc = coeffs(ac, SPHERE)
assert abs(cc['b'] - 1) < 1e-12
print(f"at Zc, sphere: b = {cc['b']:.5f}, B = {cc['B']:.5f}, eta = {cc['eta']:.5f}")

# ---- worked example
Z, Rfm = 50, 6.0
a = Z*alpha; g = gam_of(a); R = Rfm*fm; c = coeffs(a, SPHERE)
dE, A = dirac(a, R, SPHERE); df = 1 - A/A0(a); dl = d_lead(a, R, SPHERE)
slope = np.log(d_full(a, 1.05*R, SPHERE)/d_full(a, R/1.05, SPHERE))/(2*np.log(1.05))
assert abs(dl/df - 1) < 0.1 and abs(slope - (2*g - 1)) < 0.05
print(f"H-like Sn 1s: Z = {Z}, sphere R = {Rfm} fm = {R:.6f} hbar/mc, I = 1/2, mu = 1 mu_N")
print(f" a = {a:.6f}, gam = {g:.6f}, 2gam-1 = {2*g-1:.6f}, s = {c['s']:.6f}")
print(f" rho = {c['rho']:.6f}, eta = {c['eta']:.6f}, D = {c['D']:.6f}, J = {c['J']:.6f}")
print(f" B = {c['B']:.6f}, Gamma(2gam) = {Gam(2*g):.6f}, b = {c['b']:.6f}")
print(f" 2aR = {2*a*R:.6f}, (2aR)^(2gam-1) = {(2*a*R)**(2*g-1):.6f}")
print(f" delta leading = {dl:.6f}, full = {df:.6f}, leading/full = {dl/df:.4f}")
print(f" log term L R^(2gam) ln R = {c['L']*R**(2*g)*np.log(R):.6f}")
print(f" local exponent dln(delta)/dlnR = {slope:.4f}")
print(f" shell of same R: b = {coeffs(a, SHELL)['b']:.6f}, delta full = {d_full(a, R, SHELL):.6f}")
print(f" share of point integral from r<R = {1 - A_cut(a, np.log(R))/A0(a):.5f}")
print(f" A0 = {A0(a):.6f}, A = {A:.6f}, 1s level shift = {dE*mc2:.4f} eV")
thz = sc.e/sc.h/1e12
print(f" splitting nonrelativistic = {pref(a):.6f} eV")
print(f" splitting point = {pref(a)*A0(a):.6f} eV = {pref(a)*A0(a)*thz:.3f} THz")
print(f" splitting finite = {pref(a)*A:.6f} eV = {pref(a)*A*thz:.3f} THz")
print(f" reduction = {pref(a)*(A0(a)-A)*1e3:.4f} meV")
R = 7.0*fm
print(f"model ions, sphere R = 7.0 fm = {R:.6f} hbar/mc (all entries dimensionless)")
print(" Z gam A0 b delta_lead delta_full A_lead A_full share(r<R)")
for Z in (80, 100, 110, 118):
    a = Z*alpha; A = dirac(a, R, SPHERE)[1]; dl = d_lead(a, R, SPHERE)
    assert 0 < A < A0(a)
    print(f" {Z} {gam_of(a):.4f} {A0(a):.3f} {coeffs(a, SPHERE)['b']:.4f} {dl:.4f} "
          f"{1-A/A0(a):.4f} {A0(a)*(1-dl):.3f} {A:.3f} {1-A_cut(a, np.log(R))/A0(a):.4f}")
print(f" Zc: gam {gam_of(ac):.4f}, A_log {A_log(R, SPHERE):.3f}, A_full {dirac(ac, R, SPHERE)[1]:.3f}")
for Z in (119, 125):
    a = Z*alpha; A = dirac(a, R, SPHERE)[1]
    assert np.isfinite(A) and A > 0
    print(f" {Z}: gam {gam_of(a):.4f}, 2gam-1 {2*gam_of(a)-1:.4f}, b {coeffs(a, SPHERE)['b']:.4f}, "
          f"A_lead {A0(a)*(1-d_lead(a, R, SPHERE)):.3f}, A_full {A:.3f}")
print("OK")
```

It prints:

```
small-R tests: full solver / derived formula (R in hbar/mc)
 delta ratio Z=20 sphere R=1e-6: 1.000001
 delta ratio Z=50 sphere R=1e-6: 1.000003
 delta ratio Z=50 shell R=1e-6: 1.000004
 delta ratio Z=100 sphere R=1e-6: 1.000006
 delta ratio Z=100 shell R=1e-6: 1.000008
 A ratio Z=118 sphere R=1e-06: 0.999995
 A ratio Z=125 sphere R=1e-08: 0.999999
 A ratio Z=Zc (log form) R=1e-6: 0.999994
 level-shift ratio Z=80 R=1e-4: 0.99991
 log coefficient L, Z=50: solver -0.13583, formula -0.13509
 exponent 2s Z=100: 0.36750, 2gam-1 = 0.36746
 exponent 2p1/2 Z=100: 0.36748, 2gam-1 = 0.36746
angular factor -1.333333; low-Z b: sphere 0.75000, shell 1.00000
1/alpha = 137.035999; hbar/mc = 386.1593 fm; Zc = 118.6767
point charge at Zc: A gains 4.60517 per decade of cutoff
at Zc, sphere: b = 1.00000, B = 0.23827, eta = -0.14741
H-like Sn 1s: Z = 50, sphere R = 6.0 fm = 0.015538 hbar/mc, I = 1/2, mu = 1 mu_N
 a = 0.364868, gam = 0.931059, 2gam-1 = 0.862119, s = 0.188947
 rho = -0.148055, eta = -0.007949, D = 1.030472, J = -0.079474
 B = -0.216657, Gamma(2gam) = 0.949349, b = 0.856604
 2aR = 0.011338, (2aR)^(2gam-1) = 0.021028
 delta leading = 0.018012, full = 0.018253, leading/full = 0.9868
 log term L R^(2gam) ln R = 0.000241
 local exponent dln(delta)/dlnR = 0.8718
 shell of same R: b = 1.096827, delta full = 0.023420
 share of point integral from r<R = 0.02203
 A0 = 1.245821, A = 1.223081, 1s level shift = 1.9546 eV
 splitting nonrelativistic = 0.263058 eV
 splitting point = 0.327723 eV = 79.243 THz
 splitting finite = 0.321741 eV = 77.797 THz
 reduction = 5.9819 meV
model ions, sphere R = 7.0 fm = 0.018127 hbar/mc (all entries dimensionless)
 Z gam A0 b delta_lead delta_full A_lead A_full share(r<R)
 80 0.8119 1.974 1.0194 0.0920 0.0936 1.793 1.790 0.0999
 100 0.6837 3.980 1.1170 0.2940 0.2976 2.810 2.796 0.2938
 110 0.5964 8.700 1.1059 0.5593 0.5623 3.834 3.808 0.5471
 118 0.5085 116.284 1.0134 0.9557 0.9558 5.152 5.140 0.9516
 Zc: gam 0.5000, A_log 5.291, A_full 5.284
 119: gam 0.4959, 2gam-1 -0.0082, b 0.9932, A_lead 5.359, A_full 5.356
 125: gam 0.4098, 2gam-1 -0.1804, b 0.8113, A_lead 6.772, A_full 6.977
OK
```
